\section*{Standard driving force for converting alumina to aluminium fluoride with HF}

\section*{Problem}

In one step of a thermal atomic layer etching cycle, hydrogen fluoride converts the surface of alumina to solid aluminium fluoride and releases water vapour. Treat the solids as pure crystals and the gases as ideal gases of single molecules. The standard pressure is $p^\circ=1$ bar, or 750.06 Torr. Tabulated formation enthalpies $H_i$ and entropies $S_i$ at 298.15 K, per formula unit, are as follows.

\begin{center}
\begin{tabular}{lrr}
Species & $H_i$ (eV) & $S_i$ (meV/K)\\
Al$_2$O$_3$(s) & $-17.3674$ & 0.5277\\
HF(g) & $-2.8326$ & 1.8011\\
AlF$_3$(s) & $-15.6542$ & 0.6892\\
H$_2$O(g) & $-2.5063$ & 1.9571
\end{tabular}
\end{center}

\begin{enumerate}
\item[(a)] Balance the reaction and find its standard enthalpy $\Delta H^\circ$ and entropy $\Delta S^\circ$ per Al$_2$O$_3$ unit. Which part of the system decides the sign of $\Delta S^\circ$?
\item[(b)] Taking both quantities as independent of temperature, show that the standard driving force is lost near 1090 K.
\item[(c)] A reactor runs at 570 K with 0.10 Torr of HF and 0.01 Torr of water vapour. Is conversion favoured there? At what temperature would it cease to be favoured if these two pressures were held fixed?
\item[(d)] Estimate how far the result of (b) moves when its main assumptions are relaxed.
\end{enumerate}

The algebra holds in atomic units, with Boltzmann's constant $k_B$ written out. For numbers, $k_B=0.086173$ meV/K.

\section*{Hints}

\begin{enumerate}
\item[(a)] Fix the coefficient of Al$_2$O$_3$ at one and count atoms. Then add products and subtract reactants, keeping solids and gases apart in the entropy sum.
\item[(b)] The driving force is minus the change of Gibbs energy per unit of reaction. With constant data it is a straight line in temperature. Check its sign on both sides of the zero.
\item[(c)] The chemical potential of an ideal gas depends on the logarithm of its pressure. Collect the logarithms into one reaction quotient.
\item[(d)] A small change in the Gibbs energy of reaction, divided by the slope of the line in (b), gives the size of the shift of the zero. Because the line rises, a decrease in the Gibbs energy moves the zero up.
\end{enumerate}

\section*{Solution}

\subsection*{(a) Balance, enthalpy and entropy}

Write the reaction as Al$_2$O$_3+b\,$HF $\to c\,$AlF$_3+d\,$H$_2$O. Aluminium requires $c=2$ and oxygen requires $d=3$. Fluorine then gives $b=3c=6$, and hydrogen gives $b=2d=6$, which agrees. Hence
\begin{equation}
\mathrm{Al_2O_3(s)+6\,HF(g)\longrightarrow 2\,AlF_3(s)+3\,H_2O(g)} .
\end{equation}
The enthalpy of reaction is the sum over products minus the sum over reactants:
\begin{align}
\Delta H^\circ &=2(-15.6542)+3(-2.5063)-(-17.3674)-6(-2.8326)\nonumber\\
&=-31.3084-7.5189+17.3674+16.9956\nonumber\\
&=-4.464\ \mathrm{eV}.
\end{align}
With unrounded inputs the value is $-4.4647$ eV, or $-430.8$ kJ/mol. The reaction releases heat.

For the entropy, the two solids contribute
\begin{equation}
2(0.6892)-0.5277=+0.8507\ \mathrm{meV/K},
\end{equation}
and the gases contribute
\begin{equation}
3(1.9571)-6(1.8011)=5.8713-10.8066=-4.935\ \mathrm{meV/K}.
\end{equation}
Their sum is $\Delta S^\circ=-4.0844$ meV/K. The gases decide the sign: six gas molecules are replaced by three. The translational entropy of the gases, calculated for ideal gases at 298.15 K and 1 bar, changes by $-4.5871$ meV/K, which is about 93\% of the gas part.

\subsection*{(b) The standard crossover}

Let $\xi$ count the units of reaction that have taken place. At fixed temperature and total pressure, the Gibbs energy $G$ changes by $dG=\sum_i\mu_i\,dn_i$, where $\mu_i$ is a chemical potential and $n_i$ a number of formula units. Since $dn_i=\nu_i\,d\xi$, with $\nu_i$ positive for products and negative for reactants,
\begin{equation}
\Delta G\equiv\left(\frac{\partial G}{\partial\xi}\right)_{T,p}=\sum_i\nu_i\mu_i .
\label{eq:slope}
\end{equation}
A spontaneous change at fixed $T$ and $p$ lowers $G$, so conversion is favoured when $\Delta G<0$. The driving force is $-\Delta G$.

In the standard state both solids are pure and each gas has pressure $p^\circ$. Then $\mu_i=H_i-TS_i$ on the scale set by the formation enthalpies. The terms belonging to the reference elements cancel because the reaction is balanced. Thus
\begin{equation}
\Delta G^\circ(T)=\Delta H^\circ-T\Delta S^\circ .
\label{eq:line}
\end{equation}
With constant $\Delta H^\circ$ and $\Delta S^\circ$, this line has slope $-\Delta S^\circ=+4.0844$ meV/K. It rises with temperature and has one zero, found by setting the right side to zero:
\begin{equation}
T^*=\frac{\Delta H^\circ}{\Delta S^\circ}
=\frac{-4.4647\ \mathrm{eV}}{-4.0844\times10^{-3}\ \mathrm{eV/K}}
=1093\ \mathrm{K},
\end{equation}
or 820 $^\circ$C. To see the signs on the two sides, insert $\Delta H^\circ=T^*\Delta S^\circ$ into Eq.~(\ref{eq:line}):
\begin{equation}
\Delta G^\circ(T)=(T^*-T)\,\Delta S^\circ .
\end{equation}
Because $\Delta S^\circ<0$, $\Delta G^\circ$ is negative below $T^*$ and positive above it. The standard driving force is therefore lost near 1090 K. Below that temperature the released heat $-\Delta H^\circ$ exceeds the entropy cost $-T\Delta S^\circ$; above it, the entropy cost is larger.

\subsection*{(c) Reactor pressures}

For an ideal gas at fixed temperature, $d\mu=v\,dp$, where $v=k_BT/p$ is the volume per molecule. Integration from $p^\circ$ to $p_i$ gives
\begin{equation}
\mu_i=\mu_i^\circ+k_BT\int_{p^\circ}^{p_i}\frac{dp}{p}
=\mu_i^\circ+k_BT\ln\frac{p_i}{p^\circ}.
\end{equation}
The corresponding correction for a solid is neglected, because its volume per formula unit is far smaller than that of the gas. Putting these potentials into Eq.~(\ref{eq:slope}), with $\nu=3$ for water and $\nu=-6$ for HF, gives
\begin{align}
\Delta G&=\Delta G^\circ+k_BT\ln Q,\label{eq:actual}\\
\ln Q&=3\ln\frac{p_W}{p^\circ}-6\ln\frac{p_{\mathrm{HF}}}{p^\circ}
=3\ln\frac{p_W\,p^\circ}{p_{\mathrm{HF}}^2}.
\label{eq:Q}
\end{align}
For the stated pressures,
\begin{equation}
\ln Q=3\ln\frac{0.01}{750.06}-6\ln\frac{0.10}{750.06}
=-33.68+53.54=19.86 .
\end{equation}
At 570 K the standard part is
\begin{equation}
\Delta G^\circ=-4.4647+570(4.0844\times10^{-3})=-2.137\ \mathrm{eV},
\end{equation}
and the pressure part is
\begin{equation}
k_BT\ln Q=(0.086173\times10^{-3})(570)(19.86)=+0.976\ \mathrm{eV}.
\end{equation}
Their sum is $\Delta G=-1.161$ eV. Conversion is favoured, although the low pressures remove almost half of the standard driving force.

To find the crossover at these fixed pressures, set Eq.~(\ref{eq:actual}) to zero and collect the terms in $T$:
\begin{align}
0&=\Delta H^\circ-T_p\left(\Delta S^\circ-k_B\ln Q\right),\\
T_p&=\frac{\Delta H^\circ}{\Delta S^\circ-k_B\ln Q}.
\label{eq:Tp}
\end{align}
The denominator is $-4.0844-0.086173(19.86)=-5.796$ meV/K, so
\begin{equation}
T_p=\frac{4.4647}{5.796\times10^{-3}}=770\ \mathrm{K}.
\end{equation}
This is more than 300 K below the standard crossover. Lowering the pressure raises the entropy of each gas molecule, and the reaction has more gas molecules on the reactant side.

Equation~(\ref{eq:Q}) shows when the shift is downward. It requires $\ln Q>0$, which means $p_Wp^\circ>p_{\mathrm{HF}}^2$. If both gases have the same pressure $p$, then $\ln Q=3\ln(p^\circ/p)$, and the crossover falls as $p$ is reduced below $p^\circ$.

The dry limit is different. As $p_W\to0$ at fixed $p_{\mathrm{HF}}$, $\ln Q\to-\infty$. Once $\ln Q$ falls below $\Delta S^\circ/k_B=-47.4$, the denominator of Eq.~(\ref{eq:Tp}) is positive and the equation has no positive solution. In this model the first conversion in dry HF then has $\Delta G<0$ at every temperature. At 0.10 Torr of HF this requires $p_W$ below about $2\times10^{-12}$ Torr, far below the water background of a real reactor, so the limit is formal. Water produced by the reaction ends it in any case unless it is carried away.

\subsection*{(d) Reliability of the crossover}

\paragraph{Input data.} The line in Eq.~(\ref{eq:line}) rises by only about 4 meV per kelvin, so small errors in the enthalpies shift its zero noticeably. An error of 0.01 eV in the formation enthalpy of HF enters six times and moves the zero by
\begin{equation}
\delta T=\frac{6(0.01)}{4.0844\times10^{-3}}=14.7\ \mathrm{K}.
\end{equation}
The digits of 1093 K beyond ``near 1090 K'' therefore carry little meaning. An error of this size is realistic: standard compilations list the formation enthalpy of HF between about $-273.3$ kJ/mol (used here) and $-272.5$ kJ/mol. With the latter value and the other entries unchanged, $T^*$ becomes about 1105 K, $T_p$ about 778 K, and the limiting water pressure of Variation 1 about 36 Torr.

The gas entropies can be checked separately by treating the molecules as rigid rotors with harmonic vibrations. The inputs are bond lengths of 0.917 \AA\ in HF and 0.958 \AA\ in water, a water angle of $104.5^\circ$, and wavenumbers of 3960 cm$^{-1}$ for HF and 1595, 3657 and 3756 cm$^{-1}$ for water. The results, 1.7991 meV/K for HF and 1.9555 meV/K for water, lie within 0.002 meV/K of the table. The formation enthalpies are not checked in this way and remain inputs.

\paragraph{Heat capacities.} Let $\Delta C_p$ be the heat capacity of products minus reactants. Since $d\Delta H/dT=\Delta C_p$ and $d\Delta S/dT=\Delta C_p/T$, integration from $T_0=298.15$ K gives
\begin{align}
\Delta G^\circ(T)&=\Delta H^\circ+\int_{T_0}^{T}\Delta C_p\,dT'
-T\left[\Delta S^\circ+\int_{T_0}^{T}\frac{\Delta C_p}{T'}\,dT'\right]\nonumber\\
&=\Delta H^\circ-T\Delta S^\circ
+\int_{T_0}^{T}\Delta C_p(T')\left(1-\frac{T}{T'}\right)dT' .
\end{align}
Here $\Delta H^\circ$ and $\Delta S^\circ$ still denote the values at $T_0$. The bracket in the last integral is negative for $T'<T$, so a positive $\Delta C_p$ lowers $\Delta G^\circ$ and raises the crossover.

For an estimate, the gases are given the molecular model above. Each solid is given an Einstein model, in which all vibrations share one frequency. There are three modes per atom, so 15 for Al$_2$O$_3$ and 12 for AlF$_3$. Rough room-temperature heat capacities of 79 and 75 J/(mol K), or 0.819 and 0.777 meV/K, fix the Einstein temperatures at 714 K and 560 K. The resulting $\Delta C_p$ is $-0.033$ meV/K at 298.15 K and $+0.199$ meV/K at $T^*$. The crossover moves to 1101 K, a shift of about 8 K. The Einstein model is crude: its own entropies at 298.15 K, 0.43 and 0.52 meV/K, fall well below the tabulated ones, and it is used here only for the change on heating. Empirical fits to measured heat capacities give a somewhat larger shift, about 10 K. Constant data are thus adequate to about one per cent in the crossover temperature.

\paragraph{Structural transition.} Solid AlF$_3$ changes structure on heating. Take a rough latent heat $L=0.006$ eV at $T_t=730$ K. Above $T_t$, each formula unit gains enthalpy $L$ and entropy $L/T_t$, so two units add $2L(1-T/T_t)$ to $\Delta G^\circ$. At $T^*$ this is $-0.006$ eV, which raises the crossover by about 1.5 K.

\paragraph{Real films and reactors.} The conditions in (c) are rough typical values for thermal etching of alumina with HF. The films are often amorphous, whereas the data describe a crystal. If the film lies 0.3 eV per Al$_2$O$_3$ unit above the crystal in enthalpy, a rough assumed size, conversion releases that much more heat and the standard crossover rises by $0.3/(4.0844\times10^{-3})\approx73$ K. This estimate omits the film's excess entropy, which would pull the crossover back down if positive. Disorder in the fluoride layer is also left out.

Evaporation of the product matters near $T^*$. With a rough sublimation enthalpy of 3.1 eV and entropy of 2.2 meV/K, the vapour pressure of AlF$_3$ follows from equating the potentials of solid and vapour:
\begin{equation}
p_{\mathrm{vap}}=p^\circ\exp\left[-\frac{3.1\ \mathrm{eV}-T(2.2\times10^{-3}\ \mathrm{eV/K})}{k_BT}\right].
\end{equation}
It is about $4\times10^{-14}$ Torr at 570 K but about 0.5 Torr at 1093 K. The second value is probably several times too high, because it uses rounded inputs and neglects the change of the sublimation enthalpy and entropy on heating; a pressure near 0.1 Torr is more likely. The first value is likewise good only to its order of magnitude; unrounded inputs put it at $1$ to $2\times10^{-14}$ Torr. At the reactor temperature the fluoride stays solid for practical purposes. Near $T^*$ it would tend to sublime wherever its partial pressure was kept below this vapour pressure, of order 0.1 Torr. The standard crossover is therefore a thermochemical marker and not an operating limit for a vacuum process.

At 570 K, conversion alone leaves the aluminium on the surface as solid fluoride. Etching needs a further step that turns this fluoride into a volatile compound. The sign of $\Delta G$ says whether conversion is permitted; it does not give its rate or the thickness converted.

\section*{Variation 1: how much water stops the conversion?}

Keep 570 K and 0.10 Torr of HF, and let the water pressure rise until $\Delta G=0$. Equation~(\ref{eq:actual}) then gives $\ln Q=-\Delta G^\circ/k_BT$. Inserting Eq.~(\ref{eq:Q}) and solving for the water pressure,
\begin{equation}
\ln\frac{p_W}{p^\circ}
=\frac13\left[-\frac{\Delta G^\circ}{k_BT}+6\ln\frac{p_{\mathrm{HF}}}{p^\circ}\right]
=\frac{43.50-53.54}{3}=-3.35 .
\end{equation}
Hence $p_W\approx26$ Torr, some 2600 times the water pressure assumed in (c). Equilibrium with water vapour does not limit conversion under those conditions.

The exponential makes this pressure less certain than the crossover temperature. An error of 0.01 eV in the HF enthalpy changes $\Delta G^\circ$ by 0.06 eV and $\ln p_W$ by $0.06/(3k_BT)=0.41$, which is a factor of about 1.5 in $p_W$.

\section*{Variation 2: does the reaction stop at the standard crossover?}

Place pure HF over excess alumina at $T^*$ and hold the total gas pressure at 1 bar. Let $x_{\mathrm{HF}}$ and $x_W$ be the fractions of the gas molecules that are HF and water. At $T^*$, $\Delta G^\circ=0$, so equilibrium requires $\ln Q=0$. With $p_i=x_ip^\circ$, Eq.~(\ref{eq:Q}) gives
\begin{equation}
x_W=x_{\mathrm{HF}}^2,\qquad x_W+x_{\mathrm{HF}}=1 .
\end{equation}
Eliminating $x_W$ leaves $x_{\mathrm{HF}}^2+x_{\mathrm{HF}}-1=0$, whose positive root is
\begin{equation}
x_{\mathrm{HF}}=\frac{\sqrt5-1}{2}=0.618,\qquad x_W=0.382 .
\end{equation}
Direct numerical minimisation of the Gibbs energy, starting from six HF molecules over excess solids at $T^*$ and 1 bar, also gives 0.6180.

To find how much HF has reacted, let $f$ be the fraction consumed. Each HF molecule consumed yields half a water molecule, so
\begin{equation}
x_{\mathrm{HF}}=\frac{1-f}{1-f+f/2}=\frac{1-f}{1-f/2}.
\end{equation}
Multiplying out gives $x_{\mathrm{HF}}-x_{\mathrm{HF}}f/2=1-f$, and therefore
\begin{equation}
f=\frac{1-x_{\mathrm{HF}}}{1-x_{\mathrm{HF}}/2}=\frac{0.382}{0.691}=0.55 .
\end{equation}
More than half of the HF is consumed at the temperature where the standard driving force is zero. That zero refers to HF and water each at 1 bar. Pure HF starts with no water present, so conversion proceeds until enough water has formed to balance it. This calculation keeps AlF$_3$ in the solid and leaves out its vapour, whose pressure, between about 0.1 and 0.5 Torr by the estimates in (d), is small beside 1 bar.

The numerical output below lists the main values used here.

\section*{Numbers as computed}
\begin{verbatim}
Tabulated inputs at 298.15 K
Al2O3(s): H = -17.3674 eV, S = 0.5277 meV/K
HF(g): H = -2.8326 eV, S = 1.8011 meV/K
AlF3(s): H = -15.6542 eV, S = 0.6892 meV/K
H2O(g): H = -2.5063 eV, S = 1.9571 meV/K
Coefficients (same order): [-1 -6  2  3]
Boltzmann constant = 0.086173 meV/K
Standard pressure = 750.06 Torr
Reaction enthalpy = -4.4647 eV = -430.8 kJ/mol
Reaction entropy = -4.0844 meV/K
  gas part = -4.9351 meV/K
  translational part of gas = -4.5871 meV/K
  solid part = 0.8507 meV/K
Model entropy HF = 1.7991 meV/K
Model entropy H2O = 1.9555 meV/K
Standard crossover = 1093.1 K = 820 deg C
HF fraction at crossover, 1 bar total = 0.6180
H2O fraction at crossover, 1 bar total = 0.3820
Process example (rough typical conditions)
Temperature = 570 K
HF pressure = 0.10 Torr
Water pressure = 0.01 Torr
ln Q = 19.860
Standard dG at process temperature = -2.137 eV
Actual dG at process pressures = -1.161 eV
Crossover at process pressures = 770.3 K
Water pressure that halts conversion = 26.4 Torr
Neglected effects
Rough Cp Al2O3, AlF3 = 0.82, 0.78 meV/K
Einstein temperatures = 714, 560 K
Delta Cp at 298.15 K = -0.033 meV/K
Delta Cp at crossover = 0.199 meV/K
Crossover with heat capacities = 1100.8 K
Shift from heat capacities = 7.7 K
AlF3 transition input = 0.006 eV at 730 K
Shift from AlF3 transition = 1.5 K
Shift per 0.01 eV in HF enthalpy = 14.7 K
Amorphous film excess input = 0.3 eV
Shift from film excess enthalpy = 73 K
AlF3 sublimation inputs = 3.1 eV, 2.2 meV/K
AlF3 vapour pressure at 570 K = 4e-14 Torr
AlF3 vapour pressure at 770 K = 5e-07 Torr
AlF3 vapour pressure at 1093 K = 5e-01 Torr
\end{verbatim}
